# Supercritical impurity in graphene: the two-function model

A Coulomb impurity in undoped graphene with coupling $\beta$ induces, for $|\beta|>1/2$, the charge density

$$
n(r)=-\frac{N\,\mathrm{sgn}\,\beta}{2\pi^2r^2}\sum_{|j|<|\beta|}\sqrt{\beta^2-j^2},\qquad N=4,\quad j=\pm\tfrac12,\pm\tfrac32,\dots
$$

in units of $e$. For $|\beta|<1/2$ the induced charge sits at the impurity. This page obtains the threshold and the square root from a model with two basis functions, counts the captured electrons, and follows the sum to the Thomas–Fermi density at large $Z$.

## Conventions

- $e>0$, and an impurity of charge $Ze$ has $\beta=Z\alpha_g$, with $\alpha_g=e^2/(4\pi\varepsilon_0\kappa\hbar v)$. Here $\kappa$ is the dielectric constant of the surroundings and $v$ the Dirac velocity.
- An electron has the potential energy $-\hbar v\beta/r$, so $\beta>0$ attracts electrons.
- The Fermi energy is zero. The Dirac equation comes in $N=4$ equal copies (two spins, two valleys), without mass or coupling between valleys.
- $\gamma_j=\sqrt{\beta^2-j^2}$ for $|j|<|\beta|$.

## From the plane to a box in $\ln r$

Write the spinor of energy $E=\hbar v\varepsilon$ as

$$
\Psi=\frac{1}{\sqrt r}\begin{pmatrix}e^{i(j-1/2)\varphi}a(r)\\ i\,e^{i(j+1/2)\varphi}b(r)\end{pmatrix}.
$$

The Hamiltonian $\hbar v(-i\boldsymbol\sigma\cdot\nabla-\beta/r)$ then gives

$$
b'+\frac jr b=\Big(\varepsilon+\frac\beta r\Big)a,\qquad
-a'+\frac jr a=\Big(\varepsilon+\frac\beta r\Big)b .
$$

Multiply by $r$ and set $x=\ln(r/r_0)$:

$$
(K-\beta)\,u=\varepsilon r_0e^{x}u,\qquad
K=\begin{pmatrix}0&\partial_x+j\\-\partial_x+j&0\end{pmatrix},\quad u=\begin{pmatrix}a\\b\end{pmatrix}.
$$

At zero energy the right side vanishes. The couplings at which a level sits at zero energy are therefore the eigenvalues of $K$, and $K$ describes a one-dimensional Dirac particle whose mass is $j$.

The annulus $r_0<r<R$ becomes a box of length $L=\ln(R/r_0)$. As wall condition take $a=0$ at both ends, in every copy. This makes $K$ self-adjoint.

## The smallest model: two basis functions

With $k=\pi/L$ and $\omega=\sqrt{k^2+j^2}$, take the normalised functions

$$
\phi_1=\sqrt{\tfrac2L}\begin{pmatrix}\sin kx\\0\end{pmatrix},\qquad
\phi_2=\sqrt{\tfrac2L}\,\frac1\omega\begin{pmatrix}0\\ j\sin kx-k\cos kx\end{pmatrix}.
$$

Direct differentiation gives $K\phi_1=\omega\phi_2$. For the second function,

$$
(\partial_x+j)(j\sin kx-k\cos kx)=(k^2+j^2)\sin kx,
$$

so $K\phi_2=\omega\phi_1$. The pair is closed under $K$, which acts on it as $\begin{pmatrix}0&\omega\\\omega&0\end{pmatrix}$ with eigenvalues $\pm\omega$.

Now include the energy. The weight $e^x$ does not mix $\phi_1$ with $\phi_2$, because they occupy different components. For $j=-1/2$ its two mean values are equal. To see this, put $F=e^{x/2}\sin kx$, so that $F'=e^{x/2}(k\cos kx+\tfrac12\sin kx)$. Integration by parts with $F=0$ at the walls gives $\int F'^2dx=\omega^2\int F^2dx$. The common mean value is

$$
s=\frac2L\int_0^Le^x\sin^2kx\,dx=\frac{e^L-1}{L}\,\frac{k^2}{\omega^2}.
$$

Projected on the pair, the equation is a $2\times2$ problem:

$$
\begin{pmatrix}-\beta&\omega\\\omega&-\beta\end{pmatrix}c=\varepsilon r_0s\,c
\quad\Longrightarrow\quad
E_\pm=\frac{\hbar v}{r_0s}(\pm\omega-\beta).
$$

The upper level reaches zero at

$$
\beta_1=\omega=\sqrt{\tfrac14+\frac{\pi^2}{L^2}} .
$$

Away from $E=0$ these levels belong to the two-function projection. The crossing itself is exact for the full radial equation: at $\beta=\omega$ the function $\phi_1+\phi_2$ satisfies $(K-\beta)u=0$ without any projection.

### Numbers

Take $R/r_0=$ 1000, an assumed inner radius $r_0=$ 0.5 nm and an assumed velocity $v=$ 10⁶ m/s. Then $L=$ 6.91, $k=$ 0.455, $s=$ 65.5, and the energy scale $\hbar v/(r_0s)$ is 20.1 meV.

| $\beta$ | $E_-$ (meV) | $E_+$ (meV) | Upper level |
|---|---|---|---|
| 0.3 | −19.6 | 7.56 | empty |
| 1.2 | −37.7 | −10.5 | filled |

The crossing lies at $\beta_1=$ 0.676. It is above $1/2$ because the box is finite, and it tends to $1/2$ as $L\to\infty$.

Read the other way round, the same condition gives the smallest outer radius at which an impurity of fixed $\beta>1/2$ has captured a level in this channel:

$$
R_1=r_0\,e^{\pi/\gamma_{1/2}} .
$$

For $\beta=$ 0.6 this is $R_1/r_0=$ 1.30 × 10⁴. As $\beta\to1/2$ from above, $\gamma_{1/2}\to0$ and $R_1$ grows without bound.

## All levels of a channel

For $\beta\neq0$, eliminating $b$ from $Ku=\beta u$ gives

$$
-a''+j^2a=\beta^2a,\qquad a(0)=a(L)=0 .
$$

Hence $a\propto\sin(m\pi x/L)$ and

$$
\beta=\pm\sqrt{j^2+(m\pi/L)^2},\qquad m=1,2,\dots
$$

Each $m$ is a further copy of the two-function block. At $\beta=0$ there is one more solution, the edge level $a=0$, $b\propto e^{-jx}$.

The Hellmann–Feynman theorem fixes the direction of every crossing:

$$
\frac{d\varepsilon}{d\beta}=-\frac{\int(a^2+b^2)\,dr/r}{\int(a^2+b^2)\,dr}<0 .
$$

Levels move down as $\beta$ rises, so each positive eigenvalue of $K$ brings one level from above to below the Fermi energy. Count relative to the filling just after $\beta>0$ is switched on, with the edge level of each channel already filled. The number of captured electrons per copy in channel $j$ is

$$
\nu_j=\left\lfloor\frac{L}{\pi}\sqrt{\beta^2-j^2}\right\rfloor\quad(|j|<\beta),\qquad \nu_j=0\quad(|j|\ge\beta).
$$

For $\beta=2$, $j=1/2$ and the annulus above, $L\gamma_j/\pi=$ 4.26, so four levels have crossed.

For $\beta<0$ the levels move up, and the eigenvalues $-\sqrt{j^2+(m\pi/L)^2}$ count holes. The reference filling then has the edge levels empty. The induced charge changes sign with $\beta$.

## From the count to the density

A density $n=C/r^2$ puts the charge

$$
\int_{r_0}^{R}\frac{C}{r^2}\,2\pi r\,dr=2\pi C\,L
$$

into the annulus. Take as premises that the density far from both walls has this scale-invariant form after averaging over the steps of the count, and that the charge bound to the walls grows more slowly than $L$. Then $2\pi C$ is the slope of the total charge at large $L$. Since $\lfloor y\rfloor/y\to1$ as $y\to\infty$,

$$
2\pi C=-N\,\mathrm{sgn}\,\beta\sum_{|j|<|\beta|}\frac{\gamma_j}{\pi},
$$

which is the general formula at the top of the page. The parts of the two-function model reappear in it:

| Two-function model | General statement |
|---|---|
| mass $j$ of the particle in $\ln r$ | threshold $\beta=j$ of a channel, for positive $j$ |
| wave number at coupling $\beta$ | $\gamma_j=\sqrt{\beta^2-j^2}$ |
| one level per $\pi$ of phase $\gamma_jL$ | factor $1/\pi$ in the charge per unit of $\ln r$ |
| downward crossing for $\beta>0$ | negative induced charge |

## Below threshold

For $|\beta|<1/2$ no channel satisfies $|j|<|\beta|$. The count is zero for every $L$, so $C=0$. In the unbounded plane, with the solution regular at the origin chosen in each channel, the problem contains no length. A density at $r>0$ could then have no form but $C/r^2$, and what remains is a point charge at $r=0$.

Its lowest order follows from linear response. An electron potential energy $U(q)$ changes the electron density by $-\Pi(q)U(q)$, where transitions from the filled to the empty cone give

$$
\Pi(q)=\frac{N}{\hbar v}\int\frac{d^2k}{(2\pi)^2}\,\frac{1-\cos\theta}{k+k'} .
$$

Here $k'=|\mathbf k+\mathbf q|$ and $\theta$ is the angle between $\mathbf k$ and $\mathbf k+\mathbf q$. Use elliptic coordinates, $k+k'=q\cosh\mu$ and $k-k'=q\cos\nu$. Then $d^2k=kk'\,d\mu\,d\nu$ and $1-\cos\theta=q^2\sin^2\nu/(2kk')$, so

$$
\Pi(q)=\frac{Nq}{8\pi^2\hbar v}\int_0^\infty\frac{d\mu}{\cosh\mu}\int_0^{2\pi}\sin^2\nu\,d\nu=\frac{Nq}{16\hbar v}.
$$

With $U(q)=-2\pi\hbar v\beta/q$ the electron density is $\pi N\beta/8$ for all $q$, which is a delta function in space. The induced charge is

$$
Q_{\rm loc}=-\frac{\pi N}{8}\beta e=-\frac\pi2\beta e .
$$

At $\beta=$ 0.3 this first-order value is −0.471 $e$.

## Large $Z$: the Thomas–Fermi density

Divide the channel sum by $\beta^2$. The ratios $j/|\beta|$ are spaced by $1/|\beta|$, so the sum is a Riemann sum for the area of a half disc:

$$
\frac1{\beta^2}\sum_{|j|<|\beta|}\sqrt{\beta^2-j^2}\;\longrightarrow\;\int_{-1}^{1}\sqrt{1-t^2}\,dt=\frac\pi2 .
$$

Therefore

$$
|n(r)|\to\frac{N}{2\pi^2r^2}\,\frac{\pi\beta^2}{2}=\frac{N\beta^2}{4\pi r^2}=\frac{\beta^2}{\pi r^2}\qquad(N=4).
$$

The Thomas–Fermi argument gives the same result. At radius $r$ the local Fermi wave number is $k_F=|\beta|/r$, and $N$ filled circles hold the density $Nk_F^2/(4\pi)$.

The annulus with $R/r_0=$ 1000 tests both steps, from the integer count to the channel sum and from the sum to the integral. All three charge columns give numbers of electrons in the annulus.

| $\beta$ | Count $N\sum\nu_j$ | Channel sum $NL\sum\gamma_j/\pi$ | Thomas–Fermi $N\beta^2L/2$ | Count / Thomas–Fermi |
|---|---|---|---|---|
| 1 | 8 | 15.2 | 13.8 | 0.579 |
| 2 | 48 | 57.3 | 55.3 | 0.869 |
| 8 | 856 | 888.4 | 884.2 | 0.968 |
| 40 | 21928 | 22114.4 | 22104.8 | 0.992 |

Rounding down removes less than one electron per channel and copy. For integer $\beta$ there are $2\beta$ channels, so the count lies below the channel sum by less than $2N\beta$. The Thomas–Fermi charge grows as $\beta^2L$, hence the relative loss is below $4/(\beta L)$ and vanishes at large $\beta$ even for a fixed annulus.

## Screening flow

Let $\beta(r)$ be $\alpha_g$ times the charge number enclosed within $r$, with the charge bound at short distance included in the starting value $\beta(r_0)=\beta_0$. Assume that $\beta(r)$ varies slowly with $\ln r$, so that the density at $r$ is the scale-invariant one for the local coupling. The ring between $r$ and $r+dr$ adds the charge number $2\pi rn\,dr$, so

$$
\frac{d\beta}{d\ln r}=2\pi\alpha_gr^2n=-\frac{N\alpha_g}{\pi}\,\mathrm{sgn}\,\beta\sum_{|j|<|\beta|}\sqrt{\beta^2-j^2}.
$$

For $|\beta|>1/2$ the derivative has the sign opposite to $\beta$, so $|\beta|$ decreases.

For $1/2<\beta\le3/2$ the two channels $j=\pm1/2$ contribute:

$$
\frac{d\beta}{d\ln r}=-c\sqrt{\beta^2-\tfrac14},\qquad c=\frac{2N\alpha_g}{\pi}.
$$

Separation of variables gives

$$
\beta(r)=\tfrac12\cosh\!\Big(c\ln\frac{r_*}{r}\Big)\quad(r\le r_*),\qquad
r_*=r_0\exp\!\Big(\frac{\operatorname{arcosh}2\beta_0}{c}\Big).
$$

The coupling reaches $1/2$ at the finite radius $r_*$. There the right side of the flow equation vanishes, and $\beta$ stays at $1/2$ for $r>r_*$.

**Numbers.** Take $\beta_0=$ 1.2, an assumed $\alpha_g=$ 0.05 and the same $r_0$. The impurity starts with the charge number $\beta_0/\alpha_g=$ 24. The coupling has fallen to 0.8 at $r=$ 20.9 nm and to $1/2$ at $r_*=$ 77.7 µm. The screening cloud then holds $(\beta_0-\tfrac12)/\alpha_g=$ 14 electrons.

**Condition on the flow.** The count in a channel rises by one when $\ln r$ grows by $\pi/\gamma_{1/2}$. At the local rate $c\gamma_{1/2}$, the coupling changes over this interval by $\pi c=2N\alpha_g$, whatever the value of $\beta$ in the two-channel range. Replacing the staircase by its slope requires that $\gamma_{1/2}$ change little over the interval. Since $\gamma_{1/2}^2=(\beta-\tfrac12)(\beta+\tfrac12)$, this means $2N\alpha_g\ll\beta-\tfrac12$, which fails close to $r_*$. In the example $2N\alpha_g=$ 0.400, while $\beta-\tfrac12$ falls from 0.700 at $r_0$ to 0.300 at $\beta=$ 0.8. The condition is not met there, and the radii illustrate the flow equation.

**Large $Z$.** With the Thomas–Fermi density the flow for $\beta>0$ becomes

$$
\frac{d\beta}{d\ln r}=-\frac{N\alpha_g}{2}\beta^2,\qquad
\beta(r)=\frac{\beta_0}{1+\tfrac12N\alpha_g\beta_0\ln(r/r_0)} .
$$

Slow variation here means $N\alpha_g\beta/2\ll1$, together with $\beta\gg1$ for the half-disc integral. This solution has no finite radius at which screening stops. The stopping point comes from the discrete channels: once $\beta$ falls to $1/2$, the last pair $j=\pm1/2$ drops out of the sum.